# Second-order Görling–Levy correlation for two electrons and the helium-series limit

## Problem

Two electrons have the ground-state density $n$. Their Kohn–Sham ground state is non-degenerate and is a singlet with one doubly occupied orbital $\varphi_0$.

(a) Derive the second-order Görling–Levy (GL2) correlation energy and its connection with the high-density limit.

(b) Show that single excitations contribute nothing to it.

(c) The non-relativistic ground-state energy of a two-electron ion with a fixed point nucleus of charge $Z$ is expanded as

$$E=E_h\left(-Z^2+\tfrac58 Z+e_2+\dots\right),\qquad e_2=-0.157666 .$$

The restricted Hartree–Fock energy has the same first two terms, followed by $e_2^{\rm HF}=-0.111003$. Find the limit of the correlation energy as $Z\to\infty$.

States with two different occupied orbitals are not covered by (b).

Notation: $C=e^2/(4\pi\varepsilon_0)$, $a_0=\hbar^2/(mC)$, $E_h=C/a_0$. Orbitals are real.

## Hints

1. Switch on the electron repulsion with a factor $\alpha$ and let the external potential change so that the density stays fixed. What is the potential to first order in $\alpha$?
2. Stretching all coordinates multiplies kinetic and repulsion energies by different powers of the scale factor.
3. For one doubly occupied orbital, compare $\langle V_{ee}\rangle$ with the Hartree energy. This gives the exchange potential.
4. In (c), split the ordinary second-order sum, with hydrogenic orbitals, into single and double excitations. Which part can Hartree–Fock reproduce?

## Solution

### (a) The GL2 energy

Let $\Psi_\alpha$ be the ground state of

$$H_\alpha=T+\alpha V_{ee}+\sum_i v_\alpha(\mathbf r_i),$$

with $v_\alpha$ chosen so that the density is $n$ for every $\alpha$ between 0 and 1. We assume that such potentials exist and can be expanded in $\alpha$. At $\alpha=0$ the state is the Kohn–Sham determinant $\Phi_0$ and $v_0=v_s$. Define

$$F_\alpha[n]=\langle\Psi_\alpha|T+\alpha V_{ee}|\Psi_\alpha\rangle=E_\alpha-\int v_\alpha n\,d^3r,$$
$$E_c^\alpha[n]=F_\alpha[n]-T_s[n]-\alpha\,(U[n]+E_x[n]).$$

Here $T_s=F_0$, $U$ is the Hartree energy and $U+E_x=\langle\Phi_0|V_{ee}|\Phi_0\rangle$. The physical correlation energy is $E_c=E_c^{\alpha=1}$.

The Hellmann–Feynman theorem gives $dE_\alpha/d\alpha=\langle V_{ee}\rangle_\alpha+\int v_\alpha' n$, where the prime means $d/d\alpha$. Hence $dF_\alpha/d\alpha=\langle V_{ee}\rangle_\alpha$. At $\alpha=0$ this equals $U+E_x$, so $E_c^\alpha$ starts at order $\alpha^2$.

Since $n$ minimises $F_\alpha+\int v_\alpha n$ at fixed particle number, $v_\alpha=-\delta F_\alpha/\delta n$ up to a constant. Therefore

$$v_\alpha=v_s+\alpha v_1+\alpha^2v_2+\dots,\qquad v_1=-(v_H+v_x)+\text{const}.$$

Let $\Phi_k$ be the excited Kohn–Sham states, with energies $\mathcal E_k$. Second-order perturbation theory gives the $\alpha^2$ coefficient of $E_\alpha$:

$$\int v_2n\,d^3r-\sum_{k\neq0}\frac{|\langle\Phi_k|V_{ee}+\sum_iv_1(\mathbf r_i)|\Phi_0\rangle|^2}{\mathcal E_k-\mathcal E_0}.$$

Subtracting $\int v_\alpha n$ removes the term with $v_2$. Thus $E_c^\alpha=\alpha^2E_c^{\rm GL2}+O(\alpha^3)$ with

$$E_c^{\rm GL2}[n]=-\sum_{k\neq0}\frac{|\langle\Phi_k|V_{ee}-\sum_i(v_H+v_x)(\mathbf r_i)|\Phi_0\rangle|^2}{\mathcal E_k-\mathcal E_0}.\tag{1}$$

For the high-density limit, set $n_\gamma(\mathbf r)=\gamma^3n(\gamma\mathbf r)$. Among all wavefunctions with density $n$, $\Psi_\alpha$ minimises $\langle T+\alpha V_{ee}\rangle$, because $\int v_\alpha n$ is the same for all of them. Replacing $\Psi(\mathbf r_1,\mathbf r_2)$ by $\gamma^3\Psi(\gamma\mathbf r_1,\gamma\mathbf r_2)$ maps the wavefunctions of $n$ one to one onto those of $n_\gamma$. It multiplies $\langle T\rangle$ by $\gamma^2$ and $\langle V_{ee}\rangle$ by $\gamma$. Since $\gamma^2\langle T\rangle+\gamma\langle V_{ee}\rangle=\gamma^2\langle T+\gamma^{-1}V_{ee}\rangle$,

$$F_1[n_\gamma]=\gamma^2F_{1/\gamma}[n].$$

Likewise $T_s[n_\gamma]=\gamma^2T_s[n]$ and $(U+E_x)[n_\gamma]=\gamma^2\cdot\gamma^{-1}(U+E_x)[n]$. Subtraction gives

$$E_c[n_\gamma]=\gamma^2E_c^{1/\gamma}[n]\;\longrightarrow\;E_c^{\rm GL2}[n]\qquad(\gamma\to\infty).$$

Compression raises excitation energies as $\gamma^2$ but repulsion matrix elements only as $\gamma$. The squared elements and the denominators in (1) then grow alike, which leaves a constant. If the Kohn–Sham ground state is degenerate, a denominator can vanish and this derivation fails.

### (b) The single excitations

With $n=2\varphi_0^2$, let $w$ be the repulsion energy of an electron with one electron in $\varphi_0$:

$$w(\mathbf r)=C\int\frac{\varphi_0^2(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r',\qquad v_H=2w.$$

With $J=\int\varphi_0^2w\,d^3r$, the Hartree energy is $U=\frac12\int v_Hn=2J$, while $\langle\Phi_0|V_{ee}|\Phi_0\rangle=J$. Hence $E_x=-J=-U/2$: exchange removes the repulsion of each electron with itself. Neighbouring two-electron densities have the same form, with $\varphi=\sqrt{n/2}$, so the relation may be differentiated:

$$v_x=-\tfrac12v_H+\text{const},\qquad v_H+v_x=w+\text{const}.\tag{2}$$

The operator in (1) does not act on spin, so only singlet excitations couple. A single excitation has the spatial part

$$\Phi_a=\frac{\varphi_0(\mathbf r_1)\varphi_a(\mathbf r_2)+\varphi_a(\mathbf r_1)\varphi_0(\mathbf r_2)}{\sqrt2}.$$

Each of its two terms gives the repulsion integral $\langle a|w|0\rangle$, so

$$\langle\Phi_a|V_{ee}|\Phi_0\rangle=\frac{2}{\sqrt2}\langle a|w|0\rangle=\sqrt2\,\langle a|w|0\rangle.$$

For the one-body operator, in each term only the potential acting on the excited electron survives, because $\langle a|0\rangle=0$. The constant in (2) drops out for the same reason:

$$\langle\Phi_a|\textstyle\sum_i(v_H+v_x)(\mathbf r_i)|\Phi_0\rangle=\sqrt2\,\langle a|w|0\rangle.$$

The difference of the two elements is zero, as was to be shown.

In a double excitation both orbitals are orthogonal to $\varphi_0$, so a one-body operator cannot connect it to $\Phi_0$. What remains is

$$E_c^{\rm GL2}=-\sum_{a,b\neq0}\frac{|\langle ab|V_{ee}|00\rangle|^2}{\varepsilon_a+\varepsilon_b-2\varepsilon_0}.\tag{3}$$

The sum runs over ordered pairs. For $a\neq b$ the symmetrised state has the element $\sqrt2\langle ab|V_{ee}|00\rangle$, and its square equals the sum of the two ordered terms.

The fixed density explains the result. Let $t_a$ be the amplitude of $\Phi_a$ in the first-order wavefunction $\Psi_1$. Doubles do not change the density to this order, because integrating over the second electron gives $\langle b|0\rangle=0$. The singles give

$$\delta n(\mathbf r)=4\int\Phi_0\Psi_1\,d^3r_2=2\sqrt2\,\varphi_0(\mathbf r)\sum_at_a\varphi_a(\mathbf r).\tag{4}$$

This must vanish. The lowest orbital $\varphi_0$ has no nodes, so $\sum_at_a\varphi_a=0$ and every $t_a$ is zero.

With two different occupied orbitals, single excitations from one can cancel the density change due to the other, and the argument breaks down. A five-site lattice model with two electrons, in which $v_\alpha$ was found numerically, shows the difference. It is an open chain with nearest-neighbour hopping element $-1$, site potentials $v_s=(0,-0.6,0.3,-1,0.5)$ and interaction $W_{ij}=1/(1+|i-j|)$. The norm of the first-order singles is $1.6\times10^{-7}$ for the singlet, a residue of the finite step $0.01$ in $\alpha$ that falls as the square of the step, but $0.00517$ for the lowest triplet. For the singlet, the limit $\alpha\to0$ of $E_c^\alpha/\alpha^2$ on the fixed-density path and the sum over doubles are both $-0.030768$ in units of the hopping energy. At finite coupling the ratio differs: it is $-0.0277$ at $\alpha=1$.

### (c) The helium series

Measure lengths in $a_0/Z$ and energies in $Z^2E_h$. Kinetic energy and nuclear attraction both scale as $Z^2E_h$, the repulsion as $ZE_h$. With $\lambda=1/Z$,

$$H=h(1)+h(2)+\frac{\lambda}{x_{12}},\qquad h=-\tfrac12\nabla^2-\frac1x .$$

The scaled energy is $e(\lambda)=-1+\frac58\lambda+e_2\lambda^2+\dots$. Multiplication by $Z^2E_h$ turns the $\lambda^2$ term into the constant $e_2E_h$.

**Exact coefficient.** At $\lambda=0$ both electrons occupy the hydrogenic orbital $\varphi_0=e^{-x}/\sqrt\pi$. The perturbation is now the bare repulsion, without a compensating potential, so singles do appear. In scaled units,

$$e_2=S+D,\qquad S=-2\sum_{a\neq0}\frac{|\langle a|w|0\rangle|^2}{\varepsilon_a-\varepsilon_0},$$

where $D$ is the sum over doubles. The Kohn–Sham potential of the $1s^2$ density is $-1/x$ itself, up to a constant, so $D$ has the orbitals, energies and matrix elements of (3). By the scaling in (a), $E_c^{\rm GL2}$ is the same for a density and its compressed copies. Hence $E_c^{\rm GL2}[1s^2]=D\,E_h$ for every $Z$.

**Hartree–Fock coefficient.** The scaled energy is the minimum of $2\langle\varphi|h|\varphi\rangle+\lambda J[\varphi]$ over normalised $\varphi$. Because the energy is stationary, $de^{\rm HF}/d\lambda=J[\varphi_\lambda]$. Write $\varphi_\lambda=\varphi_0+\lambda\varphi_1+\dots$ with $\varphi_1$ orthogonal to $\varphi_0$. The orbital enters $J$ four times, so

$$J[\varphi_\lambda]=J[\varphi_0]+4\lambda\langle\varphi_1|w|\varphi_0\rangle+\dots,\qquad e_2^{\rm HF}=\tfrac12\cdot4\langle\varphi_1|w|\varphi_0\rangle=2\langle\varphi_1|w|\varphi_0\rangle.$$

The first-order part of the Hartree–Fock equation $(h+\lambda w_\lambda)\varphi_\lambda=\eta\varphi_\lambda$, where $w_\lambda$ is the potential of $\varphi_\lambda^2$, is

$$(h-\varepsilon_0)\varphi_1=-(w-\langle w\rangle)\varphi_0.\tag{5}$$

Projection on $\varphi_a$ gives $\langle a|\varphi_1\rangle=-\langle a|w|0\rangle/(\varepsilon_a-\varepsilon_0)$. Inserting this yields $e_2^{\rm HF}=S$. To this order Hartree–Fock contains the orbital relaxation, which is the singles part, and none of the doubles. Therefore

$$E_c^{\rm GL2}[1s^2]=(e_2-e_2^{\rm HF})E_h=(-0.157666+0.111003)E_h=-0.046663\,E_h ,$$

which is $-0.0467$ hartree, or $-1.2698$ eV.

**Which correlation energy?** The difference $E-E_{\rm HF}$ is the quantum-chemical correlation energy. The density-functional one is $E_c[n_Z]=E-E_{\rm EXX}[n_Z]$, where $n_Z$ is the exact density and $E_{\rm EXX}[n]$ is the Hartree–Fock functional evaluated with $\varphi=\sqrt{n/2}$. They have the same limit, for the following reason.

With the bare repulsion, $t_a=-\sqrt2\langle a|w|0\rangle/(\varepsilon_a-\varepsilon_0)$. Equation (4) then gives a first-order density change $4\lambda\varphi_0\varphi_1$. The Hartree–Fock density $2\varphi_\lambda^2$ has the same first-order change. The orbital $\sqrt{n_Z/2}$ thus differs from $\varphi_\lambda$ by $O(\lambda^2)$, assuming a regular expansion. Since $\varphi_\lambda$ minimises the functional, $E_{\rm EXX}[n_Z]$ lies above $E_{\rm HF}$ by $O(\lambda^4)$ in scaled units, or $O(Z^{-2})$ in hartree. In the lattice model the power of $\lambda$ estimated from $\lambda=0.04$ and $0.08$ is $3.971$.

**Checking the inputs.** The first-order wavefunction $\chi$ minimises

$$\langle\chi|H_0-E_0|\chi\rangle+2\langle\chi|x_{12}^{-1}-\tfrac58|\Phi_0\rangle ,\qquad H_0=h(1)+h(2),\quad E_0=-1.$$

Setting the variation to zero gives $(H_0-E_0)\chi=-(x_{12}^{-1}-\frac58)\Phi_0$, the first-order equation. With it the functional reduces to $\langle\chi|x_{12}^{-1}-\frac58|\Phi_0\rangle=e_2$. As $H_0-E_0$ has no negative eigenvalues, any trial function gives an upper bound. Taking $\chi$ as $\Phi_0$ times a polynomial in $x_1+x_2$, $(x_1-x_2)^2$ and $x_{12}$ gives $-0.1576591$, $-0.1576650$, $-0.1576661$ and $-0.1576663$ for degrees 6, 8, 10 and 12. This supports the quoted $-0.157666$.

The doubles can also be summed directly from (3), sorted by the angular momentum $l$ of each excited electron. The waves $l=0$ and $l=1$ give $-0.014331-0.026495=-0.040826$ hartree when the radial basis is converged, about 87% of the total; the finite basis of the numerical check falls short of each by a few units in the sixth decimal. All waves together, including an estimated tail of about $-0.00008$ beyond $l=8$, give $-0.04666$ hartree. This sum uses neither $e_2$ nor $e_2^{\rm HF}$. The numerical check below covers both routes.

## Variation 1: the Hartree–Fock coefficient in closed form

*Evaluate $e_2^{\rm HF}$ without a sum over states.*

For the density $\varphi_0^2=e^{-2x}/\pi$, the charge inside radius $x$ is $1-e^{-2x}(1+2x+2x^2)$. The shells outside contribute $\int_x^\infty4se^{-2s}ds=(1+2x)e^{-2x}$ to the potential. Dividing the inner charge by $x$ and adding,

$$w=\frac1x-e^{-2x}\left(1+\frac1x\right),\qquad\langle w\rangle=\int_0^\infty4x^2e^{-2x}w\,dx=1-\frac38=\frac58 .$$

Put $\varphi_1=f\varphi_0$. Since $h\varphi_0=\varepsilon_0\varphi_0$, we have $(h-\varepsilon_0)(f\varphi_0)=-\frac{1}{2\varphi_0}\nabla\cdot(\varphi_0^2\nabla f)$, and (5) becomes

$$(4x^2e^{-2x}f')'=2G',\qquad G(x)=\int_0^x4s^2e^{-2s}\left(w-\tfrac58\right)ds .$$

Both sides integrate from zero, so $f'=Ge^{2x}/(2x^2)$. Because $\varphi_1$ is orthogonal to $\varphi_0$, $w$ may be replaced by $w-\frac58$ in $e_2^{\rm HF}$. Integrating by parts, with $fG$ zero at both ends,

$$e_2^{\rm HF}=2\int_0^\infty fG'\,dx=-2\int_0^\infty f'G\,dx=-\int_0^\infty\frac{G^2e^{2x}}{x^2}\,dx .$$

The three parts of $G$ are

$$\int_0^x4se^{-2s}ds=1-(1+2x)e^{-2x},$$
$$\int_0^x4(s^2+s)e^{-4s}ds=\tfrac38-\left(x^2+\tfrac32x+\tfrac38\right)e^{-4x},$$
$$\int_0^x\tfrac52s^2e^{-2s}ds=\tfrac58-\tfrac58(1+2x+2x^2)e^{-2x}.$$

The first minus the other two gives $G=Ae^{-4x}+Be^{-2x}$ with

$$A=x^2+\tfrac32x+\tfrac38,\qquad B=\tfrac54x^2-\tfrac34x-\tfrac38 .$$

Then $G^2e^{2x}=A^2e^{-6x}+2ABe^{-4x}+B^2e^{-2x}$, where

$$A^2=x^4+3x^3+3x^2+\tfrac98x+\tfrac9{64},$$
$$2AB=\tfrac52x^4+\tfrac94x^3-\tfrac{33}{16}x^2-\tfrac{27}{16}x-\tfrac9{32},$$
$$B^2=\tfrac{25}{16}x^4-\tfrac{15}8x^3-\tfrac38x^2+\tfrac9{16}x+\tfrac9{64}.$$

After division by $x^2$, the terms without negative powers integrate to $\frac{16}{27}-\frac{19}{64}-\frac{17}{64}=\frac{13}{432}$. The $1/x^2$ terms are $\frac9{64}K/x^2$ with $K=e^{-6x}-2e^{-4x}+e^{-2x}$. Since $K$ vanishes as $x^2$ at the origin, $\int K/x^2\,dx=\int K'/x\,dx$. Adding this to the $1/x$ terms leaves

$$\frac9{32}\int_0^\infty\frac{e^{-6x}-2e^{-4x}+e^{-2x}}{x}\,dx=\frac9{32}\left(\ln\frac46+\ln\frac42\right)=\frac9{32}\ln\frac43 .$$

This uses $\int_0^\infty(e^{-ax}-e^{-bx})\,dx/x=\int_a^b ds/s=\ln(b/a)$. Hence

$$e_2^{\rm HF}=\frac9{32}\ln\frac34-\frac{13}{432}=-0.1110032 .$$

## Variation 2: how far is helium from the limit?

*Use $E-E_{\rm HF}=-0.045693$ hartree at $Z=10$ to estimate the value at $Z=2$.*

The next term of both energy series is proportional to $1/Z$, so for large $Z$

$$E-E_{\rm HF}\approx\left(-0.046663+\frac cZ\right)E_h .$$

The value at $Z=10$ gives $c\approx10\times(0.046663-0.045693)=0.00970$. At $Z=2$ the estimate is $-0.046663+0.00485=-0.04181$ hartree. The direct calculation gives $-2.90372+2.86168=-0.04204$ hartree, and the estimate is smaller in magnitude by about 0.55% of this value. Helium's correlation energy is thus about 10% smaller in magnitude than the limit, although its total energy is far from the leading term $-Z^2E_h=-4E_h$.

These numbers are $E-E_{\rm HF}$. At finite $Z$ the density-functional $E_c[n_Z]$ is not identical to it: it lies lower, by an amount that falls as $Z^{-2}$ for large $Z$.

## Calculated quantities

```
LATTICE MODEL, energies in units of the hopping
site potentials: [ 0.  -0.6  0.3 -1.   0.5]
interaction W_ij = 1/(1+|i-j|), coupling step: 0.01
site densities: [0.0986 0.4324 0.447  0.8898 0.1322]
E_c/alpha^2 from fixed-density path: -0.030768
GL2 sum over doubles only:           -0.030768
singles if density is not held:      -0.015158
error of potential slope -v_H/2:     1.0e-06
singlet first-order singles norm:    1.6e-07
singlet first-order doubles norm:    0.14031
triplet first-order singles norm:    0.00517
power of lam in E_EXX[n]-E_HF:       3.971
HELIUM SERIES, coefficients of Z^0 in hartree
first-order coefficient <1/r12> (coefficient of Z): 0.625000
e2 exact, polynomial degree  6:      -0.1576591
e2 exact, polynomial degree  8:      -0.1576650
e2 exact, polynomial degree 10:      -0.1576661
e2 exact, polynomial degree 12:      -0.1576663
e2 Hartree-Fock, closed form:        -0.1110032
e2 Hartree-Fock, integral of G^2:    -0.1110032
e2 Hartree-Fock, from SCF energies:  -0.1110032
sum over single excitations:         -0.1110032
doubles, partial wave l=0:           -0.014328
doubles, partial wave l=1:           -0.026494
doubles, partial wave l=2:           -0.003906
doubles, partial wave l=3:           -0.001077
doubles, partial wave l=4:           -0.000406
doubles, partial wave l=5:           -0.000185
doubles, partial wave l=6:           -0.000095
doubles, partial wave l=7:           -0.000054
doubles, partial wave l=8:           -0.000033
doubles, estimated tail l>8:         -0.000078
doubles, total:                      -0.04666
FINITE Z: E, E_HF, E-E_HF in hartree
Z=2: -2.90372 -2.86168 -0.042044
Z=10: -93.90681 -93.86111 -0.045693
Z=100: -9937.65758 -9937.61101 -0.046566
extrapolated from Z=100 and 200:     -0.046664 hartree
GL2 limit e2 - e2_HF:                -0.046663 hartree
GL2 limit:                           -1.2698 eV
```
